# The critical nucleus is one atom short of a stable island: a numerical check

```python
"""
Result under test: the critical nucleus has i atoms, the smallest stable island i+1.
Island density per site for compact 2D islands with complete condensation,
constant sigma and no barrier to attachment:
  N0 = [(i+2) C_i theta / sigma**i]**(1/(i+2)) * (F/D)**(i/(i+2))
       * exp(E_i / ((i+2) k T))                      (leading law, large D/F)
  N = N0 (1 - eps),  eps = (i+1)**2 N0 / ((i+2) theta)   (first correction, i = 1)
eps counts only the atoms used up in making the nuclei themselves.
For i = 2 it is not the whole first correction: dimers that capture adatoms are
kept below their equilibrium density, which lowers N by a further amount of the
same order in F/D, about ten times eps at 200 K here.
F: flux (monolayers/s); D: adatom diffusion coefficient (site areas/s);
theta: coverage; sigma: capture number; E_i > 0: binding energy of the i-cluster;
C_i: number of its ground-state shapes per site; n1: adatom density per site.
Rate equations below follow every cluster size up to 7 and assume no value of i.
Model: triangular lattice, pair bonds, only single adatoms move.
"""
import math
import random
from collections import Counter
from itertools import combinations
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import k0, k1

K_B = k_joule / charge          # eV/K
BARRIER = 0.17                  # adatom diffusion barrier, eV
BOND = 0.20                     # bond energy, eV
ATTEMPT = 1e13                  # attempt rate, 1/s
FLUX = 1e-3                     # monolayers/s
COVERAGE = 0.05
SPACING = 0.28                  # nearest-neighbour distance, nm
SIGMA = 5.0                     # constant capture number
ADSORPTION = 2.5                # rough desorption barrier, eV
MOVE_BARRIER = {2: 0.30, 3: 0.40}   # rough barriers for moving whole clusters, eV
SITE_AREA = math.sqrt(3) / 2 * SPACING**2   # nm^2
STEPS = [(1, 0), (-1, 0), (0, 1), (0, -1), (1, -1), (-1, 1)]


# ---------- cluster shapes and their bonds, by explicit enumeration ----------
def count_bonds(cells):
    return sum((x + dx, y + dy) in cells for x, y in cells for dx, dy in STEPS) // 2


def enumerate_shapes(largest):
    shapes = {frozenset([(0, 0)])}
    table = {1: Counter({0: 1})}
    for size in range(2, largest + 1):
        grown = set()
        for shape in shapes:
            for x, y in shape:
                for dx, dy in STEPS:
                    cell = (x + dx, y + dy)
                    if cell not in shape:
                        new = list(shape) + [cell]
                        x0 = min(c[0] for c in new)
                        y0 = min(c[1] for c in new)
                        grown.add(frozenset((a - x0, b - y0) for a, b in new))
        shapes = grown
        table[size] = Counter(count_bonds(s) for s in shapes)
    return table


SHAPES = enumerate_shapes(7)


def cluster_sum(size, bond_factor):
    return sum(g * bond_factor**b for b, g in SHAPES[size].items())


# Lattice gas on a periodic 6 x 6 patch: sum over all states with up to 3 atoms.
def lattice_gas_densities(fugacity, bond_factor, width=6):
    sites = [(x, y) for x in range(width) for y in range(width)]
    near = {s: {((s[0] + dx) % width, (s[1] + dy) % width) for dx, dy in STEPS}
            for s in sites}
    total, density = 1.0, np.zeros(4)
    for atoms in (1, 2, 3):
        for state in combinations(sites, atoms):
            bonds = sum(b in near[a] for a, b in combinations(state, 2))
            weight = fugacity**atoms * bond_factor**bonds
            total += weight
            left = set(state)
            while left:
                stack, size = [left.pop()], 0
                while stack:
                    site = stack.pop()
                    size += 1
                    joined = near[site] & left
                    left -= joined
                    stack.extend(joined)
                density[size] += weight
    return density / total / len(sites)


gas = lattice_gas_densities(1e-6, 5.0)
for size in (2, 3):
    assert abs(gas[size] / gas[1]**size / cluster_sum(size, 5.0) - 1) < 1e-3


# ---------- rate equations with reversible small clusters ----------
def diffusion(temperature):
    hop_rate = ATTEMPT * math.exp(-BARRIER / (K_B * temperature))
    return hop_rate / (2 * math.sqrt(3))     # (hop_rate a^2 / 4) / site area


def loss_factors(temperature):
    """Loss rate of size s+1 divided by sigma*D, for s = 1..6."""
    factor = math.exp(BOND / (K_B * temperature))
    sums = [cluster_sum(s, factor) for s in range(1, 8)]
    return np.array([sums[s] / sums[s + 1] for s in range(6)])


# State: densities of sizes 1..7, density of larger islands, atoms in larger islands.
CHANGE = np.zeros((9, 8))
for col in range(7):
    CHANGE[0, col] -= 1
    CHANGE[col, col] -= 1
    CHANGE[col + 1, col] += 1
CHANGE[8, 6] = 8
CHANGE[0, 7] = -1
CHANGE[8, 7] = 1


def varying_capture(state):
    """Capture by a disc in a uniformly absorbing surrounding medium."""
    dens = np.abs(state[:8])
    mean_size = max(8.0, (abs(state[8]) + 8e-14) / (dens[7] + 1e-14))
    sizes = np.append(np.arange(1.0, 8.0), mean_size)
    capture = np.full(8, SIGMA)
    for _ in range(6):
        absorb = capture @ dens + 1e-14
        x = np.minimum(np.sqrt(sizes / math.pi * absorb), 5.0)
        capture = 2 * math.pi * x * k1(x) / k0(x)
    return capture


def grow(temperature, flux=FLUX, dimer_breaks=True, vary=False):
    ratio = diffusion(temperature) / flux
    loss = loss_factors(temperature)
    if not dimer_breaks:
        loss[0] = 0.0
    fixed = np.full(8, SIGMA)

    def rates(theta, y):
        cap = ratio * (varying_capture(y) if vary else fixed)
        flow = cap * y[0] * y[:8]
        flow[:6] -= cap[:6] * loss * y[1:7]
        out = CHANGE @ flow
        out[0] += 1.0
        return out

    def jacobian(theta, y):
        cap = ratio * (varying_capture(y) if vary else fixed)
        slope = np.zeros((8, 9))
        slope[:, 0] = cap * y[:8]
        slope[np.arange(8), np.arange(8)] += cap * y[0]
        slope[np.arange(6), np.arange(1, 7)] -= cap[:6] * loss
        return CHANGE @ slope

    run = solve_ivp(rates, (0, COVERAGE), np.zeros(9), method="BDF",
                    jac=jacobian, rtol=1e-6, atol=1e-14)
    assert run.success
    return run.y[:, -1]


def island_density(state):
    return state[1:8].sum()      # every cluster of two or more atoms


def flux_exponent(temperature, flux=FLUX, **options):
    low = island_density(grow(temperature, flux / 3, **options))
    high = island_density(grow(temperature, flux * 3, **options))
    return math.log(high / low) / math.log(9)


def thermal_slope(temperature):
    cold, warm = 0.98 * temperature, 1.02 * temperature
    change = math.log(island_density(grow(cold)) / island_density(grow(warm)))
    return change / (1 / (K_B * cold) - 1 / (K_B * warm))


def growth_odds(temperature, adatoms):
    """Probability that sizes 1..8 reach 8 atoms before falling to one atom."""
    loss = loss_factors(temperature)
    matrix, right = np.eye(8), np.zeros(8)
    right[7] = 1.0
    for s in range(1, 7):
        up = adatoms / (adatoms + loss[s - 1])
        matrix[s, s + 1] = -up
        matrix[s, s - 1] = -(1 - up)
    return np.linalg.solve(matrix, right)


def density_law(i, temperature):
    bonds = max(SHAPES[i])
    count = SHAPES[i][bonds]
    front = ((i + 2) * count * COVERAGE / SIGMA**i)**(1 / (i + 2))
    return (front * (FLUX / diffusion(temperature))**(i / (i + 2))
            * math.exp(bonds * BOND / ((i + 2) * K_B * temperature)))


print(f"inputs: barrier {BARRIER} eV, bond {BOND} eV, attempt rate {ATTEMPT:.0e} 1/s")
print(f"inputs: flux {FLUX} ML/s, coverage {COVERAGE}, spacing {SPACING} nm, "
      f"capture number {SIGMA}")
print("ground-state shapes per site, bonds, for sizes 1-7:",
      [(SHAPES[s][max(SHAPES[s])], max(SHAPES[s])) for s in range(1, 8)])
slopes = {}
for temp, expected in ((100.0, 1), (200.0, 2)):
    state = grow(temp)
    adatoms, dens = state[0], island_density(state)
    odds = growth_odds(temp, adatoms)
    i = max(s for s in range(1, 8) if odds[s - 1] < 0.5)
    law = density_law(i, temp)
    wrong = density_law(i + 1, temp)
    eps = (i + 1)**2 * law / ((i + 2) * COVERAGE)
    chi = flux_exponent(temp)
    slope = slopes[temp] = thermal_slope(temp)
    law_chi = i / (i + 2)
    law_slope = (i * BARRIER + max(SHAPES[i]) * BOND) / (i + 2)
    chi_vary = flux_exponent(temp, vary=True)
    dens_vary = island_density(grow(temp, vary=True))
    moving = (math.exp(-(MOVE_BARRIER[i + 1] - BARRIER) / (K_B * temp))
              * dens / adatoms)
    desorb = (ATTEMPT * math.exp(-ADSORPTION / (K_B * temp))
              / (SIGMA * diffusion(temp) * dens))
    loss_gain = loss_factors(temp) / adatoms
    print(f"--- {temp:.0f} K: critical size i = {i}, smallest stable island = {i+1} atoms")
    print(f"kT = {K_B*temp*1e3:.3f} meV, D = {diffusion(temp):.3e} site areas/s, "
          f"D/F = {diffusion(temp)/FLUX:.3e}")
    print(f"adatom density = {adatoms:.3e} per site")
    print(f"loss/gain rate ratio: dimer {loss_gain[0]:.2e}, trimer {loss_gain[1]:.2e}")
    print(f"probability to grow: dimer {odds[1]:.4f}, trimer {odds[2]:.4f}")
    print(f"island density, rate equations = {dens:.3e} per site")
    print(f"island density, leading law i={i}: {law:.3e}, corrected {law*(1-eps):.3e} "
          f"per site (eps = {eps:.4f})")
    print(f"island density, wrong reading i={i+1}: {wrong:.3e} per site, "
          f"wrong/right = {wrong/law:.3g}")
    print(f"island density = {dens/SITE_AREA*1e14:.2e} per cm2, "
          f"mean spacing = {math.sqrt(SITE_AREA/dens):.1f} nm")
    print(f"flux exponent: rate equations {chi:.4f}, leading law {law_chi:.4f}, "
          f"corrected {law_chi*(1-eps):.4f}, wrong reading {(i+1)/(i+3):.4f}")
    print(f"i from exponent, 2chi/(1-chi) = {2*chi/(1-chi):.3f}")
    print(f"thermal slope: rate equations {slope:.4f} eV, leading law {law_slope:.4f} eV, "
          f"corrected {law_slope*(1-eps):.4f} eV")
    print(f"varying capture: exponent {chi_vary:.4f}, density {dens_vary:.3e} per site")
    print(f"moving {i+1}-atom cluster (barrier {MOVE_BARRIER[i+1]:.2f} eV): "
          f"merging/growth rate = {moving:.1e}")
    print(f"desorption/capture rate ({ADSORPTION} eV) = {desorb:.1e}")
    assert i == expected
    # Left over: second order in eps, start-up time, imperfect dimer equilibrium.
    assert abs(dens / (law * (1 - eps)) - 1) < 0.03
    assert abs(chi - law_chi * (1 - eps)) < 0.01
    assert abs(slope / (law_slope * (1 - eps)) - 1) < 0.03
    assert abs(chi - (i + 1) / (i + 3)) > 0.05
    assert moving < 0.01 and desorb < 0.01

print("--- consequences and limits")
right_barrier = 3 * slopes[100.0]
wrong_barrier = (4 * slopes[100.0] - BOND) / 2
print(f"barrier from 100 K slope: i=1 gives {right_barrier:.4f} eV, "
      f"wrong i=2 gives {wrong_barrier:.4f} eV")
assert abs(right_barrier - BARRIER) < 0.01 and abs(wrong_barrier - BARRIER) > 0.05

# The leading exponent must emerge when D/F is made much larger.
chi_slow = flux_exponent(100.0, flux=FLUX / 1000)
print(f"100 K at flux {FLUX/1000:.0e} ML/s: flux exponent = {chi_slow:.4f}")
assert abs(chi_slow - 1 / 3) < 0.004

# Forbidding only dimer break-up at 200 K must restore the i = 1 exponent.
chi_locked = flux_exponent(200.0, dimer_breaks=False)
print(f"200 K with unbreakable dimers: flux exponent = {chi_locked:.4f}")
assert abs(chi_locked - 1 / 3) < 0.02


def dimer_balance(temperature):
    return math.log(loss_factors(temperature)[0] / grow(temperature)[0])


def next_balance(temperature):
    return math.log(max(loss_factors(temperature)[1:5]) / grow(temperature)[0])


start_two = brentq(dimer_balance, 105, 190, xtol=0.5)
end_two = brentq(next_balance, 200, 300, xtol=0.5)
chi_middle = flux_exponent(start_two)
print(f"dimer loss equals gain at {start_two:.0f} K; exponent there = {chi_middle:.3f}")
print(f"first loss = gain among sizes 3-6 at {end_two:.0f} K")
print(f"fraction of deposited atoms landing on islands: at most {COVERAGE:.2f}")
assert 1 / 3 < chi_middle < 1 / 2


# ---------- spatial simulation: two touching adatoms stick for good ----------
def simulate(hop_to_flux, rng, width=128):
    sites = width * width
    near = [tuple(((x + dx) % width) * width + (y + dy) % width for dx, dy in STEPS)
            for x in range(width) for y in range(width)]
    filled = bytearray(sites)            # 0 empty, 1 mobile adatom, 2 island atom
    mobile, deposited, islands = [], 0, 0
    target = int(COVERAGE * sites)
    rand = rng.random
    while deposited < target:
        count = len(mobile)
        if rand() * (count * hop_to_flux + sites) < sites:
            site = int(rand() * sites)
            if filled[site]:
                continue
            deposited += 1
            mobile.append(site)
        else:
            pick = int(rand() * count)
            old = mobile[pick]
            site = near[old][int(rand() * 6)]
            filled[old] = 0
            mobile[pick] = site
        filled[site] = 1
        a, b, c, d, e, f = near[site]
        if (filled[a] or filled[b] or filled[c] or filled[d]
                or filled[e] or filled[f]):
            touching = [q for q in near[site] if filled[q]]
            if all(filled[q] == 1 for q in touching):
                islands += 1
            for q in touching + [site]:
                if filled[q] == 1:
                    filled[q] = 2
                    mobile.remove(q)
    return islands / sites


def mean_field_density(hop_to_flux):
    flux = diffusion(100.0) * 2 * math.sqrt(3) / hop_to_flux
    return island_density(grow(100.0, flux, dimer_breaks=False))


generator = random.Random(7)
runs, slow_hops, fast_hops = 5, 1e6, 3e7
few = np.array([simulate(fast_hops, generator) for _ in range(runs)])
many = np.array([simulate(slow_hops, generator) for _ in range(runs)])
span = math.log(fast_hops / slow_hops)
chi_space = math.log(many.mean() / few.mean()) / span
error = math.hypot(few.std(ddof=1) / few.mean(), many.std(ddof=1) / many.mean())
error /= math.sqrt(runs) * span
chi_field = math.log(mean_field_density(slow_hops) / mean_field_density(fast_hops)) / span
print(f"spatial simulation, stable dimers: density {many.mean():.3e} per site "
      f"at hop/flux {slow_hops:.0e}")
print(f"spatial simulation, stable dimers: density {few.mean():.3e} per site "
      f"at hop/flux {fast_hops:.0e}")
print(f"flux exponent over this range: spatial {chi_space:.3f} +/- {error:.3f}, "
      f"rate equations {chi_field:.3f}")
# The tolerance covers counting noise, the constant capture number and the
# branched islands that form when atoms stick where they touch.
assert abs(chi_space - chi_field) < 0.05
print("done: every assertion held")
```

It prints:

```
inputs: barrier 0.17 eV, bond 0.2 eV, attempt rate 1e+13 1/s
inputs: flux 0.001 ML/s, coverage 0.05, spacing 0.28 nm, capture number 5.0
ground-state shapes per site, bonds, for sizes 1-7: [(1, 0), (3, 1), (2, 3), (3, 5), (6, 7), (14, 9), (1, 12)]
--- 100 K: critical size i = 1, smallest stable island = 2 atoms
kT = 8.617 meV, D = 7.812e+03 site areas/s, D/F = 7.812e+06
adatom density = 1.663e-05 per site
loss/gain rate ratio: dimer 1.67e-06, trimer 6.25e-16
probability to grow: dimer 1.0000, trimer 1.0000
island density, rate equations = 1.507e-03 per site
island density, leading law i=1: 1.566e-03, corrected 1.501e-03 per site (eps = 0.0418)
island density, wrong reading i=2: 4.662e-02 per site, wrong/right = 29.8
island density = 2.22e+12 per cm2, mean spacing = 6.7 nm
flux exponent: rate equations 0.3206, leading law 0.3333, corrected 0.3194, wrong reading 0.5000
i from exponent, 2chi/(1-chi) = 0.944
thermal slope: rate equations 0.0545 eV, leading law 0.0567 eV, corrected 0.0543 eV
varying capture: exponent 0.3287, density 1.550e-03 per site
moving 2-atom cluster (barrier 0.30 eV): merging/growth rate = 2.5e-05
desorption/capture rate (2.5 eV) = 1.7e-115
--- 200 K: critical size i = 2, smallest stable island = 3 atoms
kT = 17.235 meV, D = 1.502e+08 site areas/s, D/F = 1.502e+11
adatom density = 7.269e-08 per site
loss/gain rate ratio: dimer 4.18e+01, trimer 1.72e-03
probability to grow: dimer 0.0233, trimer 0.9983
island density, rate equations = 1.832e-05 per site
island density, leading law i=2: 1.848e-05, corrected 1.846e-05 per site (eps = 0.0008)
island density, wrong reading i=3: 6.892e-05 per site, wrong/right = 3.73
island density = 2.70e+10 per cm2, mean spacing = 60.9 nm
flux exponent: rate equations 0.4958, leading law 0.5000, corrected 0.4996, wrong reading 0.6000
i from exponent, 2chi/(1-chi) = 1.966
thermal slope: rate equations 0.1332 eV, leading law 0.1350 eV, corrected 0.1349 eV
varying capture: exponent 0.5015, density 2.031e-05 per site
moving 3-atom cluster (barrier 0.40 eV): merging/growth rate = 4.0e-04
desorption/capture rate (2.5 eV) = 7.3e-55
--- consequences and limits
barrier from 100 K slope: i=1 gives 0.1636 eV, wrong i=2 gives 0.0091 eV
100 K at flux 1e-06 ML/s: flux exponent = 0.3320
200 K with unbreakable dimers: flux exponent = 0.3328
dimer loss equals gain at 159 K; exponent there = 0.415
first loss = gain among sizes 3-6 at 270 K
fraction of deposited atoms landing on islands: at most 0.05
spatial simulation, stable dimers: density 3.418e-03 per site at hop/flux 1e+06
spatial simulation, stable dimers: density 1.135e-03 per site at hop/flux 3e+07
flux exponent over this range: spatial 0.324 +/- 0.011, rate equations 0.311
done: every assertion held
```
